# The Double-Injection Insulator Law: Derivation and Limits, part 2

An insulating slab, $0<x<L$, under voltage $V$ receives holes from the anode at $x=0$ and electrons from the cathode at $x=L$. The problem is to find the current density $J=J_n+J_p$. The field $E$ points along $+x$, the densities are $n$ and $p$, the constant mobilities $\mu_n$ and $\mu_p$, and the lifetime $\tau$. The charge of the recombination centres is neglected. In the algebra the elementary charge $e$ is 1 and $\varepsilon=\varepsilon_r/4\pi$ (atomic units); in SI units $\varepsilon=\varepsilon_r\varepsilon_0$. Let $\mu_s=\mu_n+\mu_p$ and $c=1/\mu_n+1/\mu_p$.

The drift equations are $J_n=\mu_n nE$, $J_p=\mu_p pE$, $dJ_n/dx=r$, $dJ_p/dx=-r$ and $\varepsilon\,dE/dx=p-n$, where $r$ is the recombination rate per volume. They give $d[(p-n)E]/dx=-cr$. The neutral closure sets $p\to n$ in $J$ and $r$, but not in Poisson's equation:

$$n=\frac{J}{\mu_sE},\qquad r=\frac{J}{\mu_s\tau E}. \tag{12}$$

With $ds=dx/E$ and $K=J/(\varepsilon\mu_n\mu_p\tau)$,

$$\frac{d^2E}{ds^2}=-K. \tag{14}$$

With $E=0$ at $s=0$ and $s=S$, this yields $S=6L^2/(5V)$, $E_{\rm peak}=5V/(4L)$ at the midplane, and the law, whose current is called $J_{\rm law}$ below:

$$\boxed{J=\frac{125}{18}\,\varepsilon\mu_n\mu_p\tau\,\frac{V^3}{L^5}.} \tag{19}$$

Within the drift model its relative error is of second order in transit time over lifetime. The transit times are $t_n=S/\mu_n$ and $t_p=S/\mu_p$. The share of the current recombining in the drift region is $S/(\mu_s\tau)$. The size of $(p-n)/n$ at the contacts is

$$q=\frac{cS}{2\tau}=\frac{t_n+t_p}{2\tau}=\frac{3cL^2}{5\tau V}. \tag{28}$$

With diffusion and thermal voltage $v=kT/e$,

$$J_n=\mu_n\left(nE+v\frac{dn}{dx}\right),\qquad J_p=\mu_p\left(pE-v\frac{dp}{dx}\right). \tag{35}$$

Let $w=\varepsilon E^2/2-v(n+p)$, electric stress minus carrier pressure, with primes denoting $d/dx$. Then

$$\frac{d^2w}{dx^2}=-c\,r. \tag{38}$$

Selective contacts block electrons at the anode and holes at the cathode:

$$w'(0)=\frac J{\mu_p},\qquad w'(L)=-\frac J{\mu_n}. \tag{39}$$

The whole current then recombines inside the slab. Carriers that cross the drift region pile up before the contact that blocks them and recombine there.

### The end layers

In a dense end layer the pressure outweighs the stress. With $n=p$, $w\simeq-2vn$ and $r=n/\tau$, equation (38) becomes

$$\frac{d^2n}{dx^2}=\frac n{L_a^2},\qquad L_a^2=\frac{2v\tau}{c}=\frac{2v\tau\mu_n\mu_p}{\mu_s}. \tag{40}$$

$L_a$ is the ambipolar diffusion length. Let the anode layer end at $x=d_p$. Seen from the layer, the density there is small, so the solution is $n=A\sinh[(d_p-x)/L_a]$, and

$$w'=-2v\frac{dn}{dx}=\frac{2vA}{L_a}\cosh\frac{d_p-x}{L_a}. \tag{41}$$

At the inner edge $w'$ must join the drift solution. There $w'=(p-n)E=q\,nE=qJ/\mu_s$, by (28) and (12). At the contact $w'=J/\mu_p$. The ratio of the two values gives $\cosh(d_p/L_a)$. The cathode layer, of thickness $d_n$, follows by exchanging the mobilities:

$$\cosh\frac{d_p}{L_a}=\frac{\mu_s}{q\mu_p},\qquad \cosh\frac{d_n}{L_a}=\frac{\mu_s}{q\mu_n}. \tag{42}$$

The two conditions need $q<\mu_s/\mu_p$ and $q<\mu_s/\mu_n$. For small $q$ each thickness is $L_a$ times a logarithm that grows slowly as $q$ falls.

The voltage across these dense layers is small, and the drift region is left with the thickness $L-d_p-d_n$. At fixed $V$ the law then gives

$$\frac{J}{J_{\rm law}}\simeq\left(1-\frac{d_p+d_n}L\right)^{-5}. \tag{43}$$

Diffusion with selective contacts raises the current, and the fifth power makes thin layers count. In (42), $q$ should be taken for the shortened drift region, where at fixed voltage it is smaller by the factor $[1-(d_p+d_n)/L]^2$.

The two conditions for the law, small $q$ and thin end layers, pull against each other. Eliminating $c/\tau=2v/L_a^2$ from (28) gives

$$q=\frac65\,\frac vV\left(\frac L{L_a}\right)^2. \tag{44}$$

A slab many diffusion lengths thick needs a voltage far above $v(L/L_a)^2$ if it is to hold a neutral plasma.

### The full profile by quadrature

Estimate (43) can be compared with a solution that covers layers and drift region together. Take $n=p$ throughout, and write

$$E\simeq\frac Gn,\quad G=\frac J{\mu_s},\quad w=\frac{\varepsilon G^2}{2n^2}-2vn,\quad \frac{dw}{dn}=-\left(\frac{\varepsilon G^2}{n^3}+2v\right). \tag{45}$$

The sum of the currents (35) contains a further term $v(\mu_n-\mu_p)\,dn/dx$, the source of the Dember field, which (45) leaves out. Its effect is estimated in the example.

Now $w$ depends on $n$ alone. Multiply $w''=-cn/\tau$ by $2w'$ and integrate from the density minimum $n_m$. There $dn/dx=0$, hence $w'=0$:

$$w'^2=-\frac{2c}\tau\int_{n_m}^n\nu\,\frac{dw}{d\nu}\,d\nu
=\frac{2c}\tau\left[\varepsilon G^2\left(\frac1{n_m}-\frac1n\right)+v\left(n^2-n_m^2\right)\right]. \tag{46}$$

The densities at the two contacts follow from (39). The thickness is the sum over both sides of the minimum of $\int|dw/dn|\,dn/|w'|$. The voltage is the same sum with the extra factor $G/n$ in the integrand. These two conditions determine $J$ and $n_m$.

### A silicon carbide layer

The example is a SiC layer in hot operation. Its parameters are rough: $L=300$ µm, $V=600$ V, $T=500$ K, $\varepsilon_r=10$, $\mu_n=300$ and $\mu_p=40$ cm²/Vs along the current, and $\tau=50$ ns. In SI units the law gives

$$J=\frac{125}{18}\,(8.854\times10^{-11})(0.030)(0.0040)(5.0\times10^{-8})\frac{(600)^3}{(3.0\times10^{-4})^5}=3.28\times10^5\ \text{A/m}^2,$$

or 32.8 A/cm², which is $1.39\times10^{-13}$ atomic units. The peak field is $1.25\times600\ \text{V}/0.030\ \text{cm}=2.5\times10^4$ V/cm, or 0.025 MV/cm. The plasma density at the midplane is

$$n=\frac{J}{e\mu_sE_{\rm peak}}=\frac{32.8}{(1.602\times10^{-19})(340)(2.5\times10^4)}=2.4\times10^{13}\ \text{cm}^{-3}.$$

The transit times are

$$t_n=\frac{1.2\,(0.030)^2}{300\times600}\ \text{s}=6.0\ \text{ns},\qquad t_p=\frac{1.2\,(0.030)^2}{40\times600}\ \text{s}=45\ \text{ns}.$$

The contact imbalance is $q=(6+45)/(2\times50)=0.51$, which is not small. Even so, the unclosed drift equations with $r=2np/[(n+p)\tau]$ give a current only 1.1% above the law, in keeping with its second-order error. The share recombining in a drift region that fills the whole slab is 0.106. End layers shorten the region and lower the share to about 0.09, so with selective contacts most of the recombination takes place in the end layers.

### The effect of diffusion in the example

The thermal voltage is 0.0431 V, and $L_a=3.90$ µm, so that $L/L_a=76.9$. Start (42) with $q=0.51$. Since $\mu_s/\mu_p=8.5$ and $\mu_s/\mu_n=1.133$, the hyperbolic cosines are 16.7 and 2.22, and the thicknesses are $3.51L_a$ and $1.44L_a$. Together they take up 6.4% of the slab. Correcting $q$ for the shorter drift region and repeating the step until it settles gives $5.2L_a$, or 6.8% of the slab, and (43) yields $J/J_{\rm law}=1.42$.

The quadrature gives 1.409. The simple picture of two layers and a shortened drift region thus accounts for the increase to within about 1% of the current. With everything else held fixed, lowering the thermal voltage by factors of $10^4$ and $10^6$ brings the quadrature ratio to 1.0032 and 1.0003. The drift law is recovered, and the excess follows $5(d_p+d_n)/L$, which falls as $L_a$ because $q$ does not depend on $v$.

The density at the anode follows from (41) when the cosine is large: $n(0)\simeq JL_a/(2e\mu_pv)$. With the raised current, $1.409\times32.8=46.2$ A/cm²,

$$n(0)\simeq\frac{46.2\times3.90\times10^{-4}}{2(1.602\times10^{-19})(40)(0.0431)}=3.3\times10^{16}\ \text{cm}^{-3},$$

as the quadrature also finds. This is more than a thousand times the midplane density. The model uses one lifetime over this whole range, an assumption whose effect has not been computed.

The omitted Dember term can be sized where it could matter. Deep in the layers it changes $E$ appreciably, but there the stress is negligible in $w$. In the drift region the density gradient is weak. What remains is the crossover where stress and pressure are equal, $n_x^3=\varepsilon G^2/(4v)$, which is $n_x\approx2.8\times10^{14}$ cm⁻³ here. At this density (45) gives $|dw/dn|=4v+2v=6v$. With $|w'|\approx qG$ and $q\approx0.44$ in the shortened region, $|dn/dx|\approx qG/(6v)$, and the term is about $q(\mu_n-\mu_p)/(6\mu_s)\approx0.06$ of the ohmic one. The density changes by its own size over about $6vn_x/(qG)\approx2$ µm, less than 1% of the slab. The effect on the current should therefore be far smaller than that of diffusion itself.

### Velocity saturation and fixed charge

At the peak field the low-field electron velocity would be $300\times2.5\times10^4=7.5\times10^6$ cm/s, half of the rough saturation velocity of $1.5\times10^7$ cm/s. If each mobility is reduced by the factor $1/(1+\mu E/v_{\rm sat})$, the drift equations give 0.757 of the law's current. This includes the finite transit time but not diffusion. The number depends strongly on the chosen form of the velocity curve: with the factor $[1+(\mu E/v_{\rm sat})^2]^{-1/2}$ and the same $v_{\rm sat}$ it is about 0.96.

A uniform fixed charge of density $N$ changes Poisson's equation to $\varepsilon\,dE/dx=p-n+N$. With the neutral closure, the steps that led to (14) now give

$$\varepsilon\frac{d^2E}{ds^2}-N\frac{dE}{ds}=-\varepsilon K. \tag{47}$$

The reflection $s\to S-s$ changes the sign of the second term and leaves $L$ and $V$ unaltered. At this level the current cannot depend on the sign of $N$. The unclosed equations with $N=\pm5\times10^{12}$ cm⁻³ give ratios of 1.102 for positive and 0.993 for negative charge, against 1.011 for none. The sign does matter, and the difference must come from the inequality of $n$ and $p$ that (47) neglects. The natural scale for $N$ is $\varepsilon V/(eL^2)=3.7\times10^{12}$ cm⁻³, so the assumed charge is already comparable with it.

The effects were computed one at a time. Diffusion raises the current by about 40% (41% within the neutral closure (45), which at $q\approx0.44$ is itself uncertain by about 1% of the current), and velocity saturation, with the velocity curve chosen here, lowers it by about a quarter. Their joint effect was not computed, and multiplying the ratios would be a guess. The law's 32.8 A/cm² is best read as an estimate good to some tens of per cent for this idealized layer.

### The model beside real layers

Two parameters of the example can differ greatly from those of real thick SiC layers. The first is the fixed charge. Take for comparison a donor doping of $10^{14}$ cm⁻³, about four times the plasma density found above. If those donors are ionized, their electrons alone give at the mean field an ohmic current of $eN\mu_nV/L=(1.602\times10^{-19})(10^{14})(300)(2\times10^4)=96$ A/cm² with the low-field mobility, three times the current of the law. Such a layer is not an insulator in the sense of this derivation, and (19) does not describe it at this voltage. The second is the lifetime. Thick layers grown for bipolar devices can have lifetimes of roughly a microsecond. With $\tau=1$ µs and all else fixed, the law would predict twenty times the current, but $L_a$ would grow to 17 µm and $q$ would fall to 0.026. The first step of (42) then gives end layers of about 190 µm in a slab of 300 µm, so most of the slab would be governed by diffusion and the drift law would fail. The example thus describes a closely compensated layer with a deliberately short lifetime.

The short lifetime brings a further condition, because the recombination centres can hold charge. Let their density be $N_t$, with the same capture coefficient $C$ for electrons and holes and no thermal emission. A fraction $n/(n+p)$ of them is then filled with electrons. At $n=p$ they are half filled, which the compensation must allow for, and $\tau=2/(CN_t)$. A small imbalance $p-n$ changes their charge density by $N_t(p-n)/(4n)$. This is negligible beside $p-n$ only if $N_t\ll4n$, or about $10^{14}$ cm⁻³ at the midplane density found above. A lifetime of 50 ns then requires $C\gg4\times10^{-7}$ cm³/s, which at a thermal speed of $2\times10^7$ cm/s means a capture cross-section well above $2\times10^{-14}$ cm². With weaker centres their charge cannot be neglected, and (19) does not apply to the layer. The failure is steep, because a lower current also lowers $n$: with this charge added to the drift equations at fixed $\tau$, the current is about 0.95 of the law at $N_t=10^{13}$ cm⁻³, 0.46 at $10^{14}$ and 0.05 at $2\times10^{14}$. Cross-sections reported for the usual lifetime-limiting centre in 4H-SiC are of order $10^{-14}$ cm² or smaller, so a real layer with a 50 ns lifetime is unlikely to meet the condition, and the example should be read as a model layer with SiC-like parameters.

Other limits are less pressing for the chosen numbers. The peak field is about 1% of a rough breakdown field of 2 MV/cm. The largest plasma density is 0.2% of the effective band density estimated with a mass of 0.4 electron masses, so non-degenerate statistics suffice. At the law's current the layer heats by 0.22 K per microsecond if no heat escapes. A pulse of 1 µs lasts twenty lifetimes and warms it by about 0.2 K, whereas a current held for milliseconds without cooling would heat it by hundreds of kelvin and change the mobilities. The numerical output lists the inputs and the computed ratios.

## Computed values

```
TESTS
coefficient from integration in x: 6.94444
125/18: 6.94444
S V/L^2 from integration: 1.20000
peak field times L/V from integration: 1.25000
error ratio when transit/lifetime is halved:
  r = 2np/((n+p)tau): 4.00
  r = n/tau: 4.00
J/J_law, thermal voltage x 1e-4: 1.0032
J/J_law, thermal voltage x 1e-6: 1.0003
INPUTS (rough, SiC layer)
thickness: 300 um
voltage: 600 V
temperature: 500 K
relative permittivity: 10
electron mobility: 300 cm2/Vs
hole mobility: 40 cm2/Vs
lifetime: 50 ns
saturation velocity: 1.5e+07 cm/s
assumed net fixed charge: 5.0e+12 cm^-3
common doping for comparison: 1.0e+14 cm^-3
heat capacity: 3.0 J/(cm3 K)
breakdown field: 2.0 MV/cm
band mass for degeneracy estimate: 0.4 m_e
RESULTS OF THE LAW
current density: 32.79 A/cm2
current density: 1.386e-13 atomic units
peak field: 0.0250 MV/cm
midplane plasma density: 2.41e+13 cm^-3
electron transit time: 6.00 ns
hole transit time: 45.00 ns
contact imbalance |p-n|/n: 0.510
share recombining in drift region: 0.106
NEGLECTED EFFECTS, J/J_law, one at a time
finite transit time: 1.0112
velocity saturation (with transit): 0.757
positive fixed charge (with transit): 1.102
negative fixed charge (with transit): 0.993
diffusion, selective contacts: 1.409
OTHER SIZES
thermal voltage: 0.0431 V
ambipolar diffusion length: 3.90 um
thickness / diffusion length: 76.9
density unit eps V/(e L^2): 3.68e+12 cm^-3
common doping / plasma density: 4.15
peak field / breakdown field: 0.0125
low-field electron speed / v_sat: 0.500
anode plasma density with diffusion: 3.26e+16 cm^-3
that density / band density: 2.4e-03
heating rate: 0.219 K/us
```
